# A core hole and its plasmons: Poisson satellites against the GW plasmaron

**Student:** Removing a core electron from a metal gives a main line with plasmon satellites. The GW self-energy contains plasmon emission and sums a Dyson series to infinite order. Why should I not trust its satellite?

**Lecturer:** Because there is a model in which we can find the whole spectrum and compare. These are the premises.

1. One core spin-orbital at the origin has energy $\varepsilon$, which includes its static Hartree and exchange energies. It has no recoil and is point-like, so its density has Fourier components $\rho_{\mathbf q}=1$.
2. The electron gas is at zero temperature and responds linearly. For $q\le q_c$ its dielectric function is $\epsilon(\omega)=1-\omega_p^2/\omega^2$. For $q>q_c$ the dynamic coupling is set to zero.
3. The plasmons are independent, undamped bosons with the single energy $\Omega=\hbar\omega_p$.

I write $e^2$ for the squared elementary charge divided by $4\pi\epsilon_0$, so the Coulomb interaction is $v_q=4\pi e^2/q^2$. The volume is $V$. Energies $E$ are electron removal energies: a more deeply bound feature has a lower $E$.

## The coupling strength

**Student:** Then you need a coupling between hole and plasmons. Is that a free parameter?

**Lecturer:** No, the dielectric function fixes it. Let a charge density $\rho_{\mathbf q}$ couple to the plasmons through

$$H'=\sum_{\mathbf q} g_q\,\rho_{-\mathbf q}\,(b_{\mathbf q}+b^\dagger_{-\mathbf q}),\qquad g_q>0 .$$

For a density oscillating as $e^{-i\omega t}$, the Heisenberg equations of motion give

$$b_{\mathbf q}=\frac{g_q\rho_{\mathbf q}}{\hbar\omega-\Omega},\qquad b^\dagger_{-\mathbf q}=-\frac{g_q\rho_{\mathbf q}}{\hbar\omega+\Omega}.$$

The induced potential energy per unit probe charge is therefore

$$g_q(b_{\mathbf q}+b^\dagger_{-\mathbf q})=g_q^2\,\frac{2\Omega}{(\hbar\omega)^2-\Omega^2}\,\rho_{\mathbf q}.$$

The dielectric function gives the same quantity as

$$\frac{v_q}{V}\left(\frac1{\epsilon(\omega)}-1\right)\rho_{\mathbf q}=\frac{v_q}{V}\,\frac{\Omega^2}{(\hbar\omega)^2-\Omega^2}\,\rho_{\mathbf q}.$$

Equating the two yields $g_q^2=\frac{v_q}{V}\,\frac{\Omega}{2}$.

**Student:** That leaves a continuum of wavevectors. How can it become a problem with one oscillator?

**Lecturer:** Every mode has the same energy, so we may rotate among them. With the hole present and $\rho_{\mathbf q}=1$, the coupling is $\sum_{\mathbf q}g_q(b_{\mathbf q}+b_{\mathbf q}^\dagger)$. Define

$$g^2=\sum_{q\le q_c}g_q^2,\qquad b=\frac1g\sum_{q\le q_c}g_q b_{\mathbf q}.$$

Then $[b,b^\dagger]=\sum g_q^2/g^2=1$, and the coupling is $g(b+b^\dagger)$. Complete $b$ to an orthonormal set of modes. The operator $\Omega\sum b^\dagger_{\mathbf q}b_{\mathbf q}$ keeps its form under this unitary rotation. The other modes do not couple to the hole, start empty and stay empty, so we drop them.

The total strength follows by turning the sum into an integral:

$$g^2=\int_{q\le q_c}\frac{d^3q}{(2\pi)^3}\,\frac{4\pi e^2}{q^2}\,\frac{\Omega}{2}
=\frac{4\pi\cdot4\pi e^2}{8\pi^3}\,\frac{\Omega}{2}\,q_c=\frac{e^2q_c\Omega}{\pi}.$$

The dimensionless coupling is

$$a\equiv\frac{g^2}{\Omega^2}=\frac{e^2q_c}{\pi\hbar\omega_p}.$$

Here $g$ is an energy. If one uses a frequency $g/\hbar$ instead, the same number is its square divided by $\omega_p^2$.

## The spectrum of the model

**Student:** What is the Hamiltonian once the core electron is included?

**Lecturer:** With $c$ removing the core electron,

$$H=\varepsilon\,c^\dagger c+c\,c^\dagger\,g(b+b^\dagger)+\Omega\,b^\dagger b .$$

The factor $cc^\dagger$ counts the hole. The initial state has a filled core and no plasmon. Its coupling term vanishes and its energy is $\varepsilon$. After removal the plasmon mode is governed by

$$h=\Omega\,b^\dagger b+g(b+b^\dagger).$$

If $h|f\rangle=E_f|f\rangle$, the removal spectrum is

$$A(E)=\sum_f|\langle f|0\rangle|^2\,\delta(E-\varepsilon+E_f),$$

where $|0\rangle$ is the vacuum of $b$. Completeness of the $|f\rangle$ gives it unit area.

**Student:** You still have to diagonalise $h$, and its matrix in the number basis is infinite.

**Lecturer:** A shift does it. Put $d=b+\sqrt a$, which leaves the commutator unchanged. Since $\Omega\sqrt a=g$,

$$\Omega\,d^\dagger d=\Omega\,b^\dagger b+g(b+b^\dagger)+a\Omega,
\qquad\text{so}\qquad h=\Omega\,d^\dagger d-a\Omega .$$

For finite $a$ the shift is a unitary displacement of the oscillator, so $d^\dagger d$ has the eigenvalues $n=0,1,2,\dots$ and a complete set of eigenstates $|n\rangle_d$. Hence $E_n=(n-a)\Omega$.

**Student:** And the intensities?

**Lecturer:** The old vacuum obeys $b|0\rangle=0$, hence $d|0\rangle=\sqrt a\,|0\rangle$. Expand $|0\rangle=\sum_n C_n|n\rangle_d$ and compare the coefficients of $|n\rangle_d$:

$$\sqrt{n+1}\,C_{n+1}=\sqrt a\,C_n\quad\Rightarrow\quad C_n=C_0\,\frac{a^{n/2}}{\sqrt{n!}}.$$

Normalisation requires $|C_0|^2\sum_n a^n/n!=1$, so $|C_0|^2=e^{-a}$. The result is

$$\boxed{A(E)=e^{-a}\sum_{n=0}^{\infty}\frac{a^n}{n!}\,\delta(E-\varepsilon-a\Omega+n\Omega)}$$

The main line lies at $\varepsilon+a\Omega$, because the plasmon cloud lowers the energy of the hole state by $a\Omega$. The satellites follow at spacing $\Omega$, with Poisson weights of mean $a$. No step expanded in $g$, so the result holds for every finite coupling under our premises.

## The GW self-energy

**Student:** Now do GW fairly. Which propagator goes into it?

**Lecturer:** First take the bare core propagator, the choice usually denoted $G_0W_0$. The core level is filled, so

$$G_0(E)=\frac1{E-\varepsilon-i\eta},\qquad \eta\to0^+ .$$

The dynamic part of the screened interaction, summed over the modes, is

$$W_p(E')=g^2\,\frac{2\Omega}{E'^2-(\Omega-i\eta)^2}.$$

**Student:** Does the core level itself not add to the screening? And what about the Hartree-like diagram?

**Lecturer:** Neither contributes. A polarisation bubble needs both a filled and an empty core state, and our single level is filled. For the other diagram, write $cc^\dagger=1-c^\dagger c$. The mean plasmon force from $-c^\dagger c$ cancels the force from the constant 1 in the initial state. What remains is

$$\Sigma(E)=\frac{i}{2\pi}\int_{-\infty}^{\infty}dE'\,G_0(E+E')\,W_p(E').$$

The integrand falls as $E'^{-3}$, so we may close the contour in the lower half-plane. The pole of $G_0$ lies above the real axis. The enclosed pole is $E'=\Omega-i\eta$, where $W_p$ has residue $g^2$. The clockwise path contributes $-2\pi i$, and therefore

$$\Sigma(E)=\frac{g^2}{E-\varepsilon+\Omega}.$$

**Student:** Where do the poles of the full propagator come from?

**Lecturer:** From Dyson's equation. With $x=E-\varepsilon$,

$$G(x)=\frac{1}{x-g^2/(x+\Omega)}=\frac{x+\Omega}{x(x+\Omega)-g^2}.$$

The denominator is quadratic. Write $S=\sqrt{\Omega^2+4g^2}$. Its zeros are

$$x_\pm=\frac{-\Omega\pm S}{2},\qquad x_+-x_-=S=\Omega\sqrt{1+4a}.$$

The residues give the weights:

$$Z_\pm=\pm\frac{x_\pm+\Omega}{S}=\frac12\left(1\pm\frac{\Omega}{S}\right).$$

Both are positive and their sum is 1. The lower pole is the plasmaron of this model. For every $g>0$ we have $S>\Omega$, so it lies more than one plasmon energy below the upper pole. The Poisson series has spacing $\Omega$ and infinitely many lines.

**Student:** Could the two descriptions at least agree on the main line?

**Lecturer:** To first order in $a$, yes. The expansions are

$$\frac{x_+}{\Omega}=a-a^2+\dots,\qquad Z_+=1-a+3a^2+\dots,$$

against $a$ and $e^{-a}=1-a+a^2/2+\dots$. At finite $a>0$ the GW shift is the smaller one, since squaring shows $\sqrt{1+4a}<1+2a$ and thus $x_+<a\Omega$.

The satellite already differs at first order:

$$\frac{x_-}{\Omega}=-1-a+\dots\quad\text{in GW},\qquad -1+a\quad\text{in the Poisson series.}$$

## What the Dyson series leaves out

**Student:** This is what I object to. The Dyson series has infinitely many terms. How can it miss the second plasmon?

**Lecturer:** Look at which states occur in it. Expanding gives

$$G=\frac1x+\frac1x\Sigma\frac1x+\frac1x\Sigma\frac1x\Sigma\frac1x+\dots$$

Each $\Sigma$ emits one plasmon and absorbs it before the next $\Sigma$ acts. Two plasmons are never present together. We can make this an identity. The full propagator is $\langle0|(x+h)^{-1}|0\rangle$. Keep just the states with zero and one plasmon:

$$x+h\;\to\;\begin{pmatrix}x&g\\ g&x+\Omega\end{pmatrix}.$$

The upper left element of the inverse is $(x+\Omega)/[x(x+\Omega)-g^2]$, which is the GW propagator. In this model the GW approximation is the truncation of $h$ to two states. That is why it has two poles.

**Student:** I accept that it loses the second satellite. Why is the first one displaced?

**Lecturer:** Because the one-plasmon state is also pushed by the two-plasmon state. Second-order perturbation theory for $h$, with matrix elements $g$ to $|0\rangle$ and $\sqrt2\,g$ to $|2\rangle$, gives the shift

$$\frac{g^2}{\Omega-0}+\frac{2g^2}{\Omega-2\Omega}=a\Omega-2a\Omega=-a\Omega .$$

The zero-plasmon state shifts by $-g^2/\Omega=-a\Omega$ as well, so the spacing stays $\Omega$. The truncation deletes the term $-2a\Omega$. The one-plasmon state then moves up by $a\Omega$ while the zero-plasmon state moves down by $a\Omega$. To this order the spacing becomes $\Omega(1+2a)$, which agrees with the expansion of $S$.

**Student:** Is there a quantity that exposes the difference without expanding in $a$?

**Lecturer:** The moments about $\varepsilon$ do:

$$\mu_m=\int(E-\varepsilon)^mA(E)\,dE=\langle0|(-h)^m|0\rangle .$$

We need two vectors:

$$h|0\rangle=g|1\rangle,\qquad h^2|0\rangle=g\left(g|0\rangle+\Omega|1\rangle+\sqrt2\,g|2\rangle\right).$$

They give $\mu_0=1$, $\mu_1=0$, $\mu_2=g^2$ and $\mu_3=-g^2\Omega$. The state $|2\rangle$ does not enter these four numbers, so GW reproduces them. The fourth moment is the squared norm of $h^2|0\rangle$:

$$\mu_4=g^2\Omega^2+3g^4\quad\text{(full)},\qquad \mu_4=g^2\Omega^2+g^4\quad\text{(GW)}.$$

The missing $2g^4$ is the squared amplitude of the two-plasmon state.

## Does self-consistency repair it?

**Student:** You used the bare propagator. Put the dressed one into $\Sigma$, and the hole can emit a second plasmon while the first is present. Does the Poisson series come back?

**Lecturer:** More lines can appear, but the Poisson series does not solve that equation. The enclosed plasmon pole now gives

$$\Sigma(x)=g^2G(x+\Omega),\qquad G(x)=\frac1{x-g^2G(x+\Omega)}.$$

Suppose that the Poisson propagator solved it. At large imaginary $x$ it has the expansion $G(x)=\sum_m\mu_m/x^{m+1}$, with the full moments found above. Insert this on the right-hand side:

$$\Sigma(x)=\frac{g^2}{x+\Omega}+\frac{g^4}{(x+\Omega)^3}+\dots
=\frac{g^2}{x}-\frac{g^2\Omega}{x^2}+\frac{g^2\Omega^2+g^4}{x^3}+\dots$$

In $G=1/x+\Sigma/x^2+\Sigma^2/x^3+\dots$ the coefficient of $x^{-5}$ has two parts. The term $\Sigma/x^2$ supplies $g^2\Omega^2+g^4$, and $\Sigma^2/x^3$ supplies $g^4$. The right-hand side therefore has $\mu_4=g^2\Omega^2+2g^4$, while the left-hand side has $g^2\Omega^2+3g^4$. This is a contradiction for every $g>0$.

**Student:** Which process is the remaining $g^4$?

**Lecturer:** With two plasmons present, the hole can absorb them in either order. The nested order, last emitted and first absorbed, is in the dressed $\Sigma$. The crossed order, first emitted and first absorbed, is not. Both orders pass through the same intermediate energies and contribute $g^4$ each to $\mu_4$. The crossed one is a vertex correction.

## The same second-order input, used differently

**Student:** Then is the one-plasmon calculation worthless for satellites?

**Lecturer:** No. What matters is where its result is put. Consider the amplitude that the hole leaves the plasmon vacuum unchanged after a time $t$, with $\tau=\Omega t/\hbar$. From our spectrum,

$$C(t)=\langle0|e^{-iht/\hbar}|0\rangle=e^{-a}\sum_n\frac{a^n}{n!}e^{-i(n-a)\tau}
=\exp\!\left[a\left(e^{-i\tau}-1+i\tau\right)\right].$$

Now compute the term of second order in $g$ directly. One plasmon is emitted and later absorbed:

$$C_2(t)=-a\int_0^\tau d\tau_1\int_0^{\tau_1}ds\,e^{-is}=a\left(e^{-i\tau}-1+i\tau\right).$$

Hence $C(t)=e^{C_2(t)}$. The one-plasmon term placed in an exponent gives every Poisson satellite. The same process placed in the denominator of Dyson's equation gives two poles.

**Student:** So the exponential supplies the crossed orders as well?

**Lecturer:** Yes. Its term $C_2^2/2$ contains two emission and absorption pairs with no restriction on their relative order in time. Separate, nested and crossed pairs all appear with the weights of the full model.

## Numerical illustration: a core s line

**Student:** Put numbers on it.

**Lecturer:** Take a core s line of a model metal line in a chip. I assume a plasmon energy $\Omega$ of 15 eV and a cutoff $q_c$ of 1 Å$^{-1}$. The results belong to this model. The coupling is

$$a=\frac{e^2q_c}{\pi\Omega},$$

which evaluates to 0.306. The GW pole separation $\Omega\sqrt{1+4a}$ is 22.4 eV, against the Poisson spacing of 15 eV.

| Line | $E-\varepsilon$ (eV) | Weight |
|---|---:|---:|
| Poisson, $n=0$ | 4.58 | 0.737 |
| Poisson, $n=1$ | −10.4 | 0.225 |
| Poisson, $n=2$ | −25.4 | 0.0344 |
| GW, upper pole | 3.68 | 0.835 |
| GW, plasmaron | −18.7 | 0.165 |

**Student:** So the plasmaron lies below the first Poisson satellite by 8.26 eV.

**Lecturer:** Yes, and its weight of 0.165 is smaller than the total Poisson satellite weight $1-e^{-a}$, which is 0.263. In this model GW puts too much weight in the main line and places its one satellite too deep.